## The simulation cell and the question

A quantum Monte Carlo calculation of a solid treats a finite cell with periodic boundaries. An electron that leaves through one face returns through the opposite one, and its wave function may acquire a phase $e^{i\theta}$ on the way. The phase $\theta$ is called the twist. An infinite solid has no such parameter, so any dependence of the energy on $\theta$ is a finite-size error. Twist averaging repeats the calculation at several twists and averages the results.

For some solids one or two twists suffice, while for others dozens leave a visible error. To see why, I first take independent electrons on a ring, where each contribution can be calculated. Disorder, interactions and fixed electron number are then added separately.

The ring has $M$ cells, each with two sites $a$ and $b$. The hopping amplitudes are $-t_1$ within a cell and $-t_2$ between cells, with

$$t_1=t(1+\delta),\qquad t_2=t(1-\delta),\qquad 0\le\delta<1 .$$

There are $M$ spinless electrons, one per cell. Energies are in units of $t$ and distances in cells, unless sites are named.

## The twist as a shift of momentum

The boundary condition is $\psi_{n+M}=e^{i\theta}\psi_n$. If only cells $1$ to $M$ are kept, the bond from cell $M$ back to cell 1 carries the whole phase. Alternatively, write $\psi_n=e^{i\theta n/M}\phi_n$ with periodic $\phi_n$; each bond between cells then carries $e^{i\theta/M}$. The two descriptions have the same energies. Only the total phase round the ring matters.

A Bloch wave $\psi_n\propto e^{ikn}$ meets the boundary condition if $e^{ikM}=e^{i\theta}$, so

$$k_m=\frac{2\pi m+\theta}{M},\qquad m=0,\dots,M-1 .$$

Site $a_n$ is coupled to $b_n$ and $b_{n-1}$. With $f(k)=t_1+t_2e^{-ik}$, the two amplitudes in a cell obey

$$-f\,b=E\,a,\qquad -f^*a=E\,b .$$

Substituting one equation in the other gives $E^2=|f|^2$. The lower band is therefore

$$\varepsilon(k)=-|t_1+t_2e^{ik}|,$$

and the upper band is $+|t_1+t_2e^{ik}|$. No lower level lies above an upper one, so the $M$ electrons fill the lower band at every twist. The bands are closest at $k=\pi$, where the gap is $2(t_1-t_2)=4\delta t$. The ring with $\delta=0$ is gapless.

## Only trips round the ring feel the twist

The band is periodic in $k$ and can be expanded as

$$\varepsilon(k)=\sum_R c_R e^{ikR},\qquad c_R=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,\varepsilon(k)e^{-ikR}.$$

Since $\varepsilon$ is real and even, $c_R$ is real and $c_{-R}=c_R$. The total energy is

$$E(\theta)=\sum_R c_R e^{i\theta R/M}\sum_{m=0}^{M-1}e^{2\pi imR/M}.$$

The inner sum is $M$ if $R=rM$ for an integer $r$, and zero otherwise. Hence

$$E(\theta)=M\Big[c_0+2\sum_{r\ge1}c_{rM}\cos r\theta\Big].$$

The term $c_0$ is the energy per cell of the infinite chain. Every other term is a finite-size error, and it comes from a distance of $r$ full circuits.

The coefficients have a direct meaning. In the infinite chain, let $|\psi_k\rangle$ be the Bloch states of the filled band, normalized to $2\pi\delta(k-k')$, and define Wannier functions

$$|w_R\rangle=\int_{-\pi}^{\pi}\frac{dk}{2\pi}e^{-ikR}|\psi_k\rangle .$$

Because $H|\psi_k\rangle=\varepsilon(k)|\psi_k\rangle$,

$$\langle w_0|H|w_R\rangle=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\varepsilon(k)e^{-ikR}=c_R .$$

Thus $c_M$ is the amplitude for going from one Wannier function to another one full ring away. Suppose the Wannier functions decay at least as fast as $e^{-\alpha|n|}$. As $H$ joins only neighbouring cells, $|c_R|$ is bounded by a constant times $\sum_n e^{-\alpha|n|}e^{-\alpha|n-R|}$. The $R+1$ terms between the two centres each equal $e^{-\alpha R}$, and the outer terms add a constant multiple of it. Localized states therefore give an exponentially small twist dependence. The Bloch states themselves extend over the whole ring; the localization belongs to the filled band.

As a measure of the twist dependence I use

$$S(M)=|E(\pi)-E(0)|=4M\Big|\sum_{r\ \mathrm{odd}}c_{rM}\Big| ,$$

where $r$ is positive. Even $r$ drop out because $\cos r\pi-1=0$; odd $r$ give $-2$.

## The gapped ring

Let $q=t_2/t_1<1$. Since $|f|^2$ is the product of $t_1+t_2e^{ik}$ and its conjugate,

$$\varepsilon(k)=-t_1(1+qe^{ik})^{1/2}(1+qe^{-ik})^{1/2}.$$

Both roots have convergent binomial series, $(1+x)^{1/2}=\sum_n b_nx^n$. A term $e^{ikR}$ with $R\ge0$ arises from power $n+R$ in the first series and power $n$ in the second, so

$$c_R=-t_1\sum_{n\ge0}b_nb_{n+R}\,q^{2n+R}.$$

For large $R$ we need the large-order coefficients. From $b_{n+1}/b_n=-(n-\tfrac12)/(n+1)$ and $b_0=1$,

$$b_R=(-1)^{R+1}\frac{(2R)!}{4^R(R!)^2(2R-1)}\simeq\frac{(-1)^{R+1}}{2\sqrt\pi\,R^{3/2}},$$

where Stirling's formula gives $(2R)!/[4^R(R!)^2]\simeq1/\sqrt{\pi R}$. The same ratio shows that $b_{n+R}/b_R\to(-1)^n$ at fixed $n$. The remaining sum is $\sum_nb_n(-q^2)^n=\sqrt{1-q^2}$, and therefore

$$c_R\simeq(-1)^R\frac{t_1\sqrt{1-q^2}}{2\sqrt\pi}\frac{e^{-\kappa R}}{R^{3/2}},\qquad \kappa=\ln\frac{t_1}{t_2}.$$

Circuits with $r\ge3$ are smaller by further exponentials. Keeping $r=1$,

$$S(M)\simeq\frac{2t_1\sqrt{1-q^2}}{\sqrt{\pi M}}\,e^{-\kappa M}.$$

This holds for $M$ large compared with $1/\kappa$. The gap sets that length through

$$\tanh\frac\kappa2=\frac{t_1-t_2}{t_1+t_2}=\delta .$$

For a small gap, $\kappa\simeq2\delta$, which is the gap divided by $2t$.

## The gapless ring

For $\delta=0$, $\varepsilon(k)=-2t|\cos(k/2)|$. The band has a kink at $k=\pi$, where filled and empty states meet. On $-\pi\le k\le\pi$ the cosine is not negative, and a product of cosines is half the sum of two cosines:

$$c_R=-\frac{t}{2\pi}\int_{-\pi}^{\pi}\!dk\,\big[\cos(R+\tfrac12)k+\cos(R-\tfrac12)k\big].$$

Using $\sin(R\pm\tfrac12)\pi=\pm(-1)^R$,

$$c_R=-\frac{t(-1)^R}{\pi}\left[\frac1{R+\frac12}-\frac1{R-\frac12}\right]=\frac{(-1)^R\,t}{\pi(R^2-\frac14)} .$$

The kink has replaced exponential decay by $1/R^2$. All circuits now contribute, but their sum is elementary. For even $M$, summing the cosines at the allowed momenta as geometric series gives

$$E(0)=-2t\cot\frac{\pi}{2M},\qquad E(\pi)=-\frac{2t}{\sin(\pi/2M)} .$$

With $x=\pi/2M$, their difference has magnitude $2t(1-\cos x)/\sin x=2t\tan(x/2)$, so

$$S(M)=2t\tan\frac{\pi}{4M}\simeq\frac{\pi t}{2M}.$$

The total energy still responds to the boundary at order $1/M$; the energy per cell responds at order $1/M^2$.

## The two rings compared

Take $\delta=0.2$, hence $t_1=1.2\,t$ and $t_2=0.8\,t$. The gap is $0.8\,t$, $\kappa=\ln1.5=0.405$ and $1/\kappa=2.47$ cells. With the Wannier functions built on a 64-cell ring from the smooth amplitudes $(f/|f|,1)/\sqrt2$, the weight more than four cells from the centre is $5.1\times10^{-4}$.

At $M=16$ the asymptotic formula gives

$$S\simeq\frac{2(1.2)\sqrt{1-(2/3)^2}}{\sqrt{16\pi}}\left(\frac23\right)^{16}t=3.84\times10^{-4}\,t .$$

The full series for $c_{16}$ exceeds its asymptotic form by a factor 1.059, which raises this to $4.07\times10^{-4}\,t$. For the metal, $2\tan(\pi/64)=0.0983$. Diagonalizing the rings at $\theta=0$ and $\pi$ gives:

| $M$ | $S$, gapped ($t$) | $S$, gapless ($t$) |
|---:|---:|---:|
| 4 | $1.24\times10^{-1}$ | 0.398 |
| 8 | $1.56\times10^{-2}$ | 0.197 |
| 16 | $4.07\times10^{-4}$ | 0.0983 |
| 32 | $4.26\times10^{-7}$ | 0.0491 |

Doubling the ring halves the metallic value. For the insulator, the same doubling from 16 to 32 cells lowers $S$ by a factor of about 960.

At four cells the two rings differ by only a factor of three. A gap gives a large reduction only when the ring is several times longer than $1/\kappa$. With $\delta=0.01$, $\kappa=0.020$; at $M=8$ the sensitivity is still 90% of the metallic value. At $M=512$, where $\kappa M=10.2$, it has fallen to $1.2\times10^{-4}$ of the metallic value.

## What a grid of twists removes

Choose $N$ equally spaced twists $\theta_j=\theta_0+2\pi j/N$. The average of $e^{ir\theta_j}$ vanishes unless $r$ is a multiple of $N$. Writing $r=sN$, the averaged energy per cell is

$$\bar e=c_0+2\sum_{s\ge1}c_{sNM}\cos(sN\theta_0).$$

This is the energy per cell of one ring of $NM$ cells with twist $N\theta_0$. For this filled band, $N$ twists extend the ring $N$-fold.

For even $M$ all the $c_{sNM}$ with $s\ge1$ are positive, so the error is largest when $\theta_0=0$. I use this worst offset for both rings. For the metal, put $L=NM$ and expand $\cot x\simeq1/x-x/3$:

$$\bar e=-\frac{2t}{L}\cot\frac{\pi}{2L}\simeq-\frac{4t}{\pi}+\frac{\pi t}{3L^2}.$$

The errors per cell are therefore

$$\Delta_{\rm metal}\simeq\frac{\pi t}{3(NM)^2},\qquad
\Delta_{\rm ins}\simeq2c_{NM}\propto\frac{e^{-\kappa NM}}{(NM)^{3/2}} .$$

Another offset changes the prefactor. With $N\theta_0=\pi/2$ the $s=1$ term even vanishes, whatever its coefficient, because $\cos(\pi/2)=0$. The counts below do not use this gain.

Let the permitted error be $\tau=10^{-5}\,t$ per cell. The metal needs

$$NM\ge\sqrt{\frac{\pi t}{3\tau}}\simeq324 .$$

For $M=16$ this means $N\ge20.2$, hence 21 twists. The insulator at zero twist has an error of $1.27\times10^{-5}\,t$ per cell, just above the limit, and needs two. Increasing $N$ until the directly averaged energy meets the limit gives:

| $M$ | Twists, gapped | Twists, gapless |
|---:|---:|---:|
| 8 | 3 | 41 |
| 16 | 2 | 21 |
| 32 | 1 | 11 |

The insulator needs $NM$ to grow as $\ln(t/\tau)/\kappa$, up to slower logarithmic corrections. The metal needs it to grow as $(t/\tau)^{1/2}$. A stricter tolerance therefore widens the contrast.

## What random twists cost

If twists are drawn uniformly at random, the exact cancellation of a harmonic between the twists of a grid is lost, and the spread of the energy matters. Different cosines are uncorrelated, and each has mean square $1/2$. The variance per cell is

$$\sigma^2=4\sum_{r\ge1}c_{rM}^2\,\frac12=2\sum_{r\ge1}c_{rM}^2 ,$$

and the root-mean-square error of an average over $N$ independent twists is $\sigma/\sqrt N$.

At $M=16$, $\sigma=1.83\times10^{-3}\,t$ for the metal. An rms error of $10^{-5}\,t$ then takes $(183)^2\simeq3.35\times10^4$ twists. For the insulator, $\sigma=9.0\times10^{-6}\,t$, already below the limit, so one twist is enough on this criterion. It concerns a typical error, whereas the grid criterion above concerned the worst offset.

These numbers count twists, not total Monte Carlo work. Suppose a fixed number $T$ of independent energy samples, each with statistical variance $s^2$, is divided equally among $N$ random twists. The statistical and twist errors are independent, and the variance of the mean is

$$\frac{s^2}{T}+\frac{\sigma^2}{N}.$$

More twists reduce the second term without changing the first, apart from the cost of equilibrating each run. Once $\sigma^2/N\ll s^2/T$, further twists gain little. An insulator in a large cell starts there.

## A gap is not necessary

In the clean ring the gap and localization appeared together. Disorder separates them. Consider $L$ sites with equal hopping $-t$ and random site energies $v_n$. In the determinant of $z-H(\theta)$, a permutation that uses the closing bond in both directions has no net phase. Only the two full cycles keep one. An $L$-cycle has sign $(-1)^{L-1}$, so

$$\det[z-H(\theta)]=A(z)+B\cos\theta,\qquad B=(-1)^{L-1}2t^L ,$$

where $A$ does not depend on $\theta$.

The sum of occupied levels is a contour integral of $z$ times the logarithmic derivative of this determinant. Subtracting the values at $\theta=0$ and $\pi$ and integrating by parts gives

$$E(\pi)-E(0)=-\oint\frac{dz}{2\pi i}\ln\frac{A-B}{A+B}\simeq2B\oint\frac{dz}{2\pi i\,A(z)} ,$$

to leading order in $B/A$. The contour encloses the occupied levels. It can be opened into the vertical line $z=\mu+i\omega$, with $\mu$ between the last occupied and first empty level, because $1/A$ falls as $z^{-L}$ at large $|z|$. Thus

$$S\lesssim4t^L\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\frac1{|A(\mu+i\omega)|}.$$

The size of $A$ follows from the site equation $t\psi_{n+1}=(v_n-E)\psi_n-t\psi_{n-1}$. Carrying $(\psi_n,\psi_{n-1})$ once round the ring multiplies it by a matrix $T$ of determinant 1. A twisted solution exists when $T$ has eigenvalue $e^{i\theta}$, that is, when $\operatorname{tr}T=2\cos\theta$. Comparison with the determinant gives $A(E)=(-1)^Lt^L\operatorname{tr}T$. In a disordered chain $\operatorname{tr}T$ typically grows as $e^{\gamma L}$, where $\gamma$ is the Lyapunov exponent, the inverse localization length. The integral is expected to have a width of the order of the level spacing, proportional to $1/L$. This suggests a typical $S\sim e^{-\gamma L}/L$. It is an estimate for typical samples, not a bound for each one.

I took site energies uniform between $-3t$ and $3t$, half filling and 400 samples at each size. The typical $S$ below is the exponential of the mean of $\ln S$; the gap is the mean spacing at the Fermi level at zero twist.

| Sites $L$ | Typical $S$ ($t$) | Mean gap ($t$) |
|---:|---:|---:|
| 16 | $1.3\times10^{-3}$ | 0.47 |
| 32 | $4.8\times10^{-6}$ | 0.25 |
| 48 | $2.0\times10^{-8}$ | 0.16 |

The gap closes roughly as $1/L$, yet the sensitivity falls by almost five orders of magnitude. The decay of $LS$ between 16 and 48 sites gives a rate of 0.31 per site. Iterating the site equation at the band centre over 200,000 sites gives $\gamma=0.34$. The measured rate is about 8% lower than $\gamma$; short rings may be the reason, but the estimate does not settle it. What makes the twist harmless here is localization, without a gap in the large-ring limit.

## Interacting electrons

Kohn's view of the insulating state extends the argument to many electrons. A twist on one bond can influence the energy only through processes with a net transfer of charge round the ring. If the many-electron ground state is localized in the sense that such processes have exponentially small amplitude, so is the twist sensitivity. The single-particle coefficients $c_R$ are then no longer available, and the rate must come from the interacting problem.

Small rings can show the contrast. Add a repulsion $V=t$ for each pair of electrons on neighbouring sites and diagonalize the full many-electron Hamiltonian. The gapped ring now has $\delta=0.5$, so that its decay is visible in short rings.

| $M$ | $S$, $\delta=0.5$ ($t$) | $S$, $\delta=0$ ($t$) |
|---:|---:|---:|
| 3 | $3.6\times10^{-2}$ | 0.52 |
| 5 | $2.3\times10^{-3}$ | 0.31 |
| 7 | $1.7\times10^{-4}$ | 0.22 |

From three to seven cells, $S$ falls by a factor of about 220 in the dimerized ring and 2.4 in the uniform one. For the latter, $MS$ changes only from 1.57 to 1.54 $t$, close to a $1/M$ law. Three sizes do not establish an asymptotic exponent, but the distinction survives this interaction.

## Errors that remain after averaging

A metal can have a second error, which more twists do not remove. It arises when every twist has the same number of electrons. In a free chain with one band and an odd number $N_e$ of electrons on $L$ sites, the occupied momenta are $(2\pi m+\theta)/L$ with $|m|\le(N_e-1)/2$. As $\theta$ runs from $-\pi$ to $\pi$, they cover the bulk Fermi sea from $-\pi N_e/L$ to $\pi N_e/L$ once. The complete average is the bulk energy.

In two dimensions the lowest $N_e$ momenta at each twist need not lie inside the bulk Fermi sea. Their union has the correct density, but the bulk Fermi sea has the lowest energy at that density. The averaged energy is therefore equal to the bulk value or above it. For five free electrons on a $4\times4$ square lattice with hopping $-t$, an $80\times80$ twist grid leaves an excess of $8.8\times10^{-3}\,t$ per site. Filling levels up to a common chemical potential, with an electron number that varies with twist, removes this error for free electrons. A free band insulator has a full band at each twist and does not have it.

With interactions, even a complete twist average need not give the infinite-system energy. The twist changes the phases of hopping, while electrons still interact and correlate within a finite cell. In a Coulomb system the associated error must be treated by larger cells or a separate correction, in insulators as well as metals.

The useful first calculation is thus a comparison of $\theta=0$ and $\pi$ in one direction at two cell sizes. A rapid fall of their difference indicates that a few twists will control the boundary error. A fall near $1/M$ in a chain calls for a twist grid. If the cell is not yet longer than the localization length, an insulator must be sampled like a metal.
